# Helium recovery: what changes the permeate purity?

A membrane stage recovers helium from wafer-cooling exhaust, modelled here as a mixture of helium and nitrogen. The feed side is at $p_h$ = 500 kPa and the permeate side at $p_l$ = 100 kPa. The gas retained on the feed side has the helium mole fraction $x$ = 0.05. The membrane has an assumed selectivity $\alpha$ = 100, the ratio of the helium permeance to the nitrogen permeance.

**Question.** How does the helium mole fraction $y$ of the permeate respond to each of these changes?

- **A:** the selectivity is raised tenfold.
- **B:** the permeate pressure is halved.
- **C:** both pressures are doubled.
- **D:** the retained helium fraction is halved.
- **E:** the permeate pressure is cut to one twentieth.
- **F:** starting from E, the selectivity is raised tenfold.

Everything else stays fixed, including $x$ except in D. For a feed fraction $z$ between $x$ and $y$, the helium balance requires the share $\theta=(z-x)/(y-x)$ of the feed to permeate. This share lies between 0 and 1, and the feed flow is adjusted to meet it.

## The result to use

Premises: both sides are well mixed, the gases are ideal, the permeances $P$ are constant, and there is no sweep gas. Let $r=p_l/p_h$, with $0<r<1$, $0<x<1$ and $\alpha>1$. The fluxes per membrane area are

$$J_{\rm He}=P_{\rm He}\,p_h(x-ry),\qquad J_{\rm N_2}=P_{\rm N_2}\,p_h[(1-x)-r(1-y)].$$

The permeate consists of what passes through the membrane, so $y/(1-y)=J_{\rm He}/J_{\rm N_2}$:

$$\frac{y}{1-y}=\alpha\,\frac{x-ry}{(1-x)-r(1-y)}.$$

For $0<y<1$ the left side is positive, so the two driving terms on the right have the same sign. Their sum is $1-r>0$, so both are positive. Therefore $x-ry>0$, and

$$y<\min(1,\,x/r).$$

This is the pressure-ratio limit. The partial pressure of helium in the permeate, $p_l y$, stays below its partial pressure in the retained gas, $p_h x$.

Clearing the fractions gives $f(y)=0$ with

$$f(y)=(\alpha-1)r\,y^2-b\,y+\alpha x,\qquad b=1+(\alpha-1)(x+r).$$

Since $f(0)=\alpha x>0$ and $f(1)=x-1<0$, this upward parabola has one root between 0 and 1, the smaller one:

$$y=\frac{2\alpha x}{b+\sqrt{b^2-4\alpha(\alpha-1)rx}}.$$

## First by reasoning

**Signs.** At the physical root, $f$ passes from positive to negative as $y$ grows. A parameter change that raises $f$ at fixed $y$ therefore moves the root up. The derivatives are

$$\frac{\partial f}{\partial\alpha}=(x-ry)(1-y)>0,\quad \frac{\partial f}{\partial r}=-(\alpha-1)y(1-y)<0,\quad \frac{\partial f}{\partial x}=\alpha(1-y)+y>0.$$

So $y$ rises with selectivity, falls with the pressure ratio $r$, and rises with the retained helium fraction.

**Sizes.** Rearrange the balance as

$$(x-ry)(1-y)=\frac{y[(1-x)-r(1-y)]}{\alpha}.$$

As $\alpha\to\infty$ the right side tends to zero. The left side vanishes at $y=x/r$ and at $y=1$, and $y$ stays below both. It therefore tends to the smaller one, so the limit is approached but not exceeded. Inserting this limiting value into the factors that do not vanish gives, to first order in $1/\alpha$,

$$y\approx\frac{x}{r}-\frac{x(1-r)}{\alpha r(r-x)}\quad(x<r),\qquad y\approx1-\frac{1-x}{\alpha(x-r)}\quad(x>r).$$

The starting point has $r$ = 0.200, so $x<r$ and the cap is $x/r$ = 0.250. The predictions follow:

- **A: up, by a little.** The cap does not move. The first-order shortfall below it is 0.0133, and a tenfold selectivity removes nine tenths of that, a gain of 0.0120.
- **B: up, by much more.** Halving $r$ doubles the cap to 0.500. The estimate rises from 0.237 to 0.410.
- **C: no change.** The pressures enter the balance through $r$ alone. Both fluxes double, so a given feed needs half the membrane area.
- **D: down.** The cap halves to 0.125, and the estimate falls to 0.119.
- **E: up, into the other regime.** Now $r<x$, so the cap is 1. The estimate is 0.762.
- **F: up, with a visible gain.** The cap is still 1, and the first-order nitrogen fraction falls tenfold, from 0.237 to 0.0238.

## Then by calculation

The last column is the root formula, without the expansion in $1/\alpha$.

| Case | $r$ | Cap $\min(1,x/r)$ | First-order estimate of $y$ | Calculated $y$ |
|---|---:|---:|---:|---:|
| Start | 0.200 | 0.250 | 0.237 | 0.238 |
| A: selectivity × 10 | 0.200 | 0.250 | 0.249 | 0.249 |
| B: permeate pressure ÷ 2 | 0.100 | 0.500 | 0.410 | 0.432 |
| C: both pressures × 2 | 0.200 | 0.250 | 0.237 | 0.238 |
| D: retained fraction ÷ 2 | 0.200 | 0.125 | 0.119 | 0.120 |
| E: permeate pressure ÷ 20 | 0.0100 | 1 | 0.762 | 0.815 |
| F: E with selectivity × 10 | 0.0100 | 1 | 0.976 | 0.977 |

All the signs agree with the reasoning. The largest gap between estimate and calculation occurs in E and amounts to 0.0528. E also has the largest first-order correction in the table.

Halving the permeate pressure gains 17.5 times as much helium fraction as the tenfold selectivity does. The calculated value in B even lies above the starting cap. At the original pressures and retained fraction, no selectivity could reach it.

## The hidden cost of change A

The helium flux is proportional to $P_{\rm He}(x-ry)$. Suppose the selectivity is raised by lowering the nitrogen permeance while $P_{\rm He}$ stays fixed. As $y$ moves towards $x/r$, the helium driving force shrinks. For $x<r$ the first-order result is

$$x-ry\approx\frac{x(1-r)}{\alpha(r-x)},$$

which predicts a tenfold fall in the helium flux per area. The calculation gives a fall to 0.107 of its starting value. Change A then buys a small gain in purity with a large loss of flux.

## Which change to try first

Compare the permeate pressure with the helium partial pressure in the retained gas, $xp_h$ = 25 kPa.

- **If $p_l>xp_h$,** the cap $x/r$ is below 1. Near this cap, lower the pressure ratio: a more selective membrane can recover no more than the remaining distance to the cap.
- **If $p_l<xp_h$,** the cap is 1. The remaining nitrogen fraction then falls as $1/\alpha$ to first order, and selectivity pays. Between E and F the calculated nitrogen fraction drops from 0.185 to 0.0231.